# Upper confidence bound on a failure rate from two observed failures

**The test.** A set of 128 identical silicon devices with 5 nm SiO$_2$ gate oxides is stressed at 125 °C. The devices will be used at 55 °C, at the same supply of 2.5 V as in the test. Temperature acceleration follows the Arrhenius law with activation energy $E_a=0.70$ eV. Failed devices are not replaced. The test stops when the operating time summed over all devices, converted to use conditions, reaches the preset value $T=10^7$ device-hours. Two failures have then occurred.

Unless a part says otherwise, lifetimes are independent and all devices have the same constant hazard $\lambda$ at use conditions. The hazard is the probability of failure per unit time for a device still working. One FIT is one failure per $10^9$ device-hours, and a year is 8760 h.

## Part (a): Equivalent time

**Question.** Stress divides every lifetime by a factor $A$. Show how hazard and device-hours convert between stress and use, and find $A$ and the approximate stress duration.

**Answer.** A device survives a time $t$ under stress if it would survive $At$ in use. With constant use hazard the survival probability is $e^{-\lambda t}$ in use, hence $e^{-\lambda At}$ under stress. The stress hazard is therefore $A\lambda$, and each stress hour counts as $A$ use hours:

$$T=A\,T_{\rm stress}.$$

In the Arrhenius law the rate is proportional to $e^{-E_a/k\Theta}$, where $\Theta$ is the absolute temperature and $k$ is Boltzmann's constant. Dividing the stress rate by the use rate gives

$$A=\exp\left[\frac{E_a}{k}\left(\frac1{\Theta_{\rm use}}-\frac1{\Theta_{\rm stress}}\right)\right].$$

With $k=8.6173\times10^{-5}$ eV/K, $\Theta_{\rm use}=328.15$ K and $\Theta_{\rm stress}=398.15$ K, the exponent is $8123.2\times5.3577\times10^{-4}=4.3522$, so $A=77.65$. The required stress time is $10^7/77.65=1.288\times10^5$ device-hours, or about 1006 h for each of 128 devices. The actual duration is slightly longer, because failed devices stop contributing. Each surviving device has seen the equivalent of at least $10^7/128=78\,125$ h, or 8.92 years, and at most $10^7/126$ h, or 9.06 years, depending on when the two failures occurred.

## Part (b): The law of the count

**Question.** Let $s$ be the accumulated equivalent device-hours. Show that the number of failures $N$ at $s=T$ follows the Poisson law with mean $\mu=\lambda T$, although failed devices are not replaced.

**Answer.** Suppose $m$ devices are running. In a short equivalent time $dt$ one of them fails with probability $m\lambda\,dt$, while the accumulated time grows by $ds=m\,dt$. The failure probability is thus $\lambda\,ds$, whatever $m$ is. A constant hazard has no memory of age, so this holds at every stage of the test.

Let $P_j(s)$ be the probability of $j$ failures by $s$. The state $j$ is entered from $j-1$ and left towards $j+1$, both at rate $\lambda$:

$$\frac{dP_0}{ds}=-\lambda P_0,\qquad \frac{dP_j}{ds}=\lambda P_{j-1}-\lambda P_j\quad(j\ge1).$$

Put $P_j=e^{-\lambda s}q_j$. The derivative of the exponential cancels the loss term, leaving $dq_0/ds=0$ and $dq_j/ds=\lambda q_{j-1}$. At the start $q_0=1$ and all other $q_j$ vanish. Successive integration gives $q_1=\lambda s$, $q_2=(\lambda s)^2/2$, and in general $q_j=(\lambda s)^j/j!$. At $s=T$,

$$P(N=j)=e^{-\mu}\frac{\mu^j}{j!},\qquad \mu=\lambda T.$$

The equations hold as long as a device is still running, that is, for $j\le127$. The finite sample therefore does not alter the probability of two or fewer failures.

## Part (c): What the bound promises

**Question.** For $k$ observed failures, define $\mu_k$ by $P(N\le k;\mu_k)=0.05$ and quote $\mu_k/T$ as the upper bound on $\lambda$. Show that $\mu_k$ is unique and that this procedure covers the true hazard with probability at least 95 percent.

**Answer.** Write $G(k;\mu)=P(N\le k;\mu)=e^{-\mu}\sum_{j=0}^k\mu^j/j!$. Differentiating the product gives

$$\frac{dG}{d\mu}=e^{-\mu}\left[\sum_{j=1}^{k}\frac{\mu^{j-1}}{(j-1)!}-\sum_{j=0}^{k}\frac{\mu^j}{j!}\right]=-e^{-\mu}\frac{\mu^k}{k!}.$$

The first sum contains the powers 0 to $k-1$ and cancels all but the last term of the second. For $\mu>0$ the derivative is negative, so $G$ falls steadily from 1 at $\mu=0$ towards 0. It passes 0.05 once.

Now let $\mu$ be the true mean. The bound misses if $\mu_N<\mu$. Because $G$ falls with $\mu$, this is the same as $G(N;\mu)<0.05$. Because $G$ rises with the count, the counts that satisfy this inequality form a set $0,1,\dots,k^*$, or there are none. For $k^*\le127$ the probability of a miss is then $P(N\le k^*;\mu)=G(k^*;\mu)$, which is below 0.05 by the definition of the set. If all 128 devices fail before $T$ is reached, no finite bound is quoted, which cannot cause a miss. For larger $k^*$ the miss probability is therefore only $G(127;\mu)$, which is smaller still.

The 95 percent belongs to the procedure over repeated tests. It is not the probability that $\lambda$ lies below the number obtained in this one test; that would require a prior distribution for $\lambda$.

Since counts are whole numbers, coverage varies with the true hazard. If $\mu\le\mu_0$, even a test without failures gives a high enough bound, and there is no miss. Just above any $\mu_k$ the miss probability is just below 5 percent. An explicit sum over counts, for 4000 equally spaced true means from 0.01 to 20, gave a lowest coverage of 0.9500.

## Part (d): The numerical bound

**Question.** Find the bound for two failures by an iteration suited to hand calculation. Compare it with the most likely value of $\lambda$ and with the bound for a test without failures.

**Answer.** For $k=2$ the condition is

$$e^{-\mu}\left(1+\mu+\tfrac12\mu^2\right)=0.05.$$

Multiply by $20\,e^{\mu}$ and take the logarithm:

$$\mu=g(\mu)=\ln\left[20\left(1+\mu+\tfrac12\mu^2\right)\right].$$

Starting from $\mu=6$, the bracket is $20\times25=500$ and $\ln500=6.2146$. Further steps give 6.2738, 6.2899, 6.2942, 6.2954, 6.2957 and 6.2958. Near the root each step multiplies the error by

$$g'(\mu)=\frac{1+\mu}{1+\mu+\mu^2/2}=\frac{7.296}{27.11}=0.269,$$

which is why the iteration settles quickly. Hence

$$\lambda_U=\frac{6.2958}{10^7\ \text{h}}=6.30\times10^{-7}\ \text{h}^{-1}=630\ \text{FIT}.$$

The likelihood of two failures is $e^{-\mu}\mu^2/2$. Its logarithm has derivative $-1+2/\mu$, which vanishes at $\mu=2$. The most likely hazard is thus $2/10^7$ per hour, or 200 FIT. The bound is about three times larger because two events fix a rate poorly.

Without failures the condition reduces to $e^{-\mu}=0.05$, so $\mu_0=\ln20$ and the bound is 300 FIT. A test of this length cannot support a lower claim at this confidence, however good the devices are. One failure gives 474 FIT and three give 775 FIT.

The counting law and the root can be tested together. In 160 000 simulated tests of 128 devices without replacement, with the true hazard set equal to $\lambda_U$, the fraction with at most two failures was 0.0500. The standard sampling error is 0.0005, and the expected value is 0.05.

## Part (e): Six degrees of freedom or four

**Question.** Express the bound through a chi-square quantile. Explain why there are six degrees of freedom here, but four if the test is stopped at the second failure. What happens if the four-degree rule is used in a time-terminated test with a true hazard of 300 FIT?

**Answer.** Two integrations by parts give

$$\int_\mu^\infty\frac{x^2}{2}e^{-x}dx=\frac{\mu^2}{2}e^{-\mu}+\int_\mu^\infty x\,e^{-x}dx=e^{-\mu}\left(\frac{\mu^2}{2}+\mu+1\right).$$

The right side is $P(N\le2;\mu)$. With $y=2x$, the integrand becomes $\frac1{16}y^2e^{-y/2}\,dy$, the chi-square density with six degrees of freedom. The lower limit becomes $2\mu$. The area above $2\mu_2$ is 0.05, so $2\mu_2$ is the 95 percent quantile:

$$\lambda_U=\frac{\chi^2_{0.95}(6)}{2T}=\frac{12.5916}{2\times10^7\ \text{h}}=6.30\times10^{-7}\ \text{h}^{-1}.$$

The same argument with $k$ failures gives $2k+2$ degrees of freedom. The physical reason is that "at most two failures by $T$" and "the third failure comes after $T$" are the same event. The third failure has not been seen, but its waiting time sets the bound.

If the test is instead stopped at the second failure, the random quantity is the accumulated time $S_2$ at that failure. The event $\lambda S_2>\mu$ means at most one failure by accumulated time $\mu/\lambda$, with probability $e^{-\mu}(1+\mu)$. Minus its derivative is the density $\mu e^{-\mu}$, so $2\lambda S_2$ is chi-square with four degrees of freedom. With 95 percent probability it does not exceed $\chi^2_{0.95}(4)$, which gives $\lambda\le\chi^2_{0.95}(4)/(2S_2)$. If $S_2$ happened to be $10^7$ device-hours, the bound would be 474 FIT. In 160 000 simulated tests this rule covered the true hazard in a fraction 0.9494, with standard error 0.0005.

Now use $2k$ degrees of freedom in the time-terminated test. At 300 FIT, $\mu=3$. Zero failures would give a bound of zero, and one failure would give 299.6 FIT; both miss. Two failures would give 474 FIT, which covers. The miss probability is $e^{-3}(1+3)=0.199$, and the coverage is 0.801 instead of the promised 0.95. This figure depends strongly on the true hazard, because 300 FIT lies just above the one-failure value of 299.6 FIT. At 299 FIT only the count zero misses and the coverage is $1-e^{-2.99}=0.950$; at 100 FIT it is $1-e^{-1}=0.632$, and at 1000 FIT it is 0.933. With $2k+2$ degrees of freedom only the count zero misses, and the coverage is $1-e^{-3}=0.950$.

## Part (f): Fixed duration and changing hazard

**Question.** Suppose instead that every device is run for the same equivalent duration $\tau=78\,125$ h unless it fails earlier, and that two fail. Find the bound for constant hazard. Then bound the average hazard in the first year for a Weibull law of known shape $\beta=0.5$, and the hazard at ten years for $\beta=2$.

**Answer.** Each device now fails by $\tau$ with the same probability $p$, so the count is binomial. The largest acceptable $p$ solves

$$(1-p)^{128}+128\,p(1-p)^{127}+8128\,p^2(1-p)^{126}=0.05,$$

where $8128=128\times127/2$. The numerical root is $p_U=0.04837$. The survival probability is $e^{-H(\tau)}$, where $H$ is the hazard integrated over time, so

$$H_U=-\ln(1-p_U)=0.04958.$$

For constant hazard, $H=\lambda\tau$ and the bound is $0.04958/78\,125$ h, or 635 FIT. This is 0.8 percent above the result of part (d). The size is understandable: two devices that fail on average halfway through lose about one device-duration in 128, which is also 0.8 percent of the nominal $10^7$ device-hours.

The bound on $p$ does not use a constant hazard. For a Weibull law $H(t)=H_U(t/\tau)^\beta$ at the bound. The average hazard up to time $t$ is $H(t)/t$. For $\beta=0.5$ and $t=8760$ h,

$$\frac{H(t)}{t}=\frac{0.04958\sqrt{8760/78\,125}}{8760\ \text{h}}=1.895\times10^{-6}\ \text{h}^{-1},$$

or about 1900 FIT. Failures are concentrated early, so the first year is three times worse than the constant-hazard figure.

For $\beta=2$ the hazard is $dH/dt=2H_Ut/\tau^2$. At $t=87\,600$ h,

$$\frac{2\times0.04958\times87\,600}{(78\,125)^2}\ \text{h}^{-1}=1.42\times10^{-6}\ \text{h}^{-1},$$

or about 1420 FIT. This is an extrapolation, since the test covered 8.92 years. Two failures cannot establish $\beta$ with any precision; its value must come from other data.

## Part (g): What the number is worth for a real oxide

**Question.** Keep the physical test and its two failures fixed. How does the bound of part (d) change if $E_a$ is wrong by 0.1 eV, if the devices are used at 65 °C, or if the supply in use is 5 percent above that in the test? For the last case take a hazard proportional to $e^{\gamma F}$, with oxide field $F$ and $\gamma=3.5$ cm/MV. Comment on the realism of the example.

**Answer.** The stress hours are fixed, so $T=A\,T_{\rm stress}$ changes in proportion to $A$, and the bound changes as $1/A$. A change of 0.1 eV changes the exponent of part (a) by $4.352/7=0.622$, a factor of 1.86. The bound becomes 1172 FIT for 0.6 eV and 338 FIT for 0.8 eV. For use at 65 °C, with $E_a=0.70$ eV, it becomes 1309 FIT. The $1/A$ scaling holds for constant hazard only. In the Weibull bounds of part (f), $\tau$ is proportional to $A$ and $H(t)=H_U(t/\tau)^\beta$ changes as $A^{-\beta}$, so the same 0.1 eV gives a factor of 1.36 for $\beta=0.5$ and 3.47 for $\beta=2$.

Neglecting voltage drops outside the oxide, the field is $2.5\ \text{V}/5\ \text{nm}=5$ MV/cm. A supply 5 percent higher adds 0.25 MV/cm and multiplies the hazard by $e^{3.5\times0.25}=2.40$. The bound becomes 1510 FIT. In a real device part of the supply rise drops in the silicon and the gate, so for the same $\gamma$ the increase is somewhat smaller. The factor also depends on the assumed law, and other laws used for oxide breakdown are steeper: a hazard proportional to the 40th power of the supply gives $1.05^{40}=7.0$, and one proportional to $e^{-G/F}$ with $G=350$ MV/cm gives $e^{350(1/5-1/5.25)}=28$. The value 2.40 is therefore not an upper limit for a real oxide.

The numbers are round values chosen to illustrate 2.5 V CMOS. The activation energy and field slope depend on the failure mechanism and must be measured for a real product. Two failures would be a poor result for a product meant to reach 10 FIT: at that hazard $\mu=0.1$, and two or more failures have a probability of only $1-e^{-0.1}(1+0.1)=0.005$. The bound of 630 FIT also reflects the small size of the test, since even a test without failures would give 300 FIT. Real oxides can break the constant-hazard assumption: defects cause early failures, and wear-out raises the hazard later. In part (f) the bound on the first-year average for $\beta=0.5$ is about three times the constant-hazard figure, and the bound on the hazard at ten years for $\beta=2$ is about twice that figure. Devices from one production lot may also share defects, which breaks independence; that effect is not sized here.

The 95 percent confidence covers the randomness of the count alone. It does not cover errors in $A$ or in the shape of the hazard, each of which can move this result by a factor of about two or more. A quoted bound therefore needs its activation energy, use temperature, supply and hazard law stated beside it. The values used here are collected in the numerical output.

## Computed values

```
failures observed: 2
total equivalent time: 1.000e+07 device-hours
hand iterates of mu: 6.0000 6.2146 6.2738 6.2899 6.2942 6.2954 6.2957 6.2958
slope of the iteration at the root: 0.269
upper bound on mean count mu_U: 6.2958
chi-square 95% quantile, 6 dof: 12.5916
upper bound on hazard: 6.2958e-07 per hour
upper bound on hazard: 629.6 FIT
point estimate: 200.0 FIT
95% bound for 0 failures: 299.6 FIT
95% bound for 1 failures: 474.4 FIT
95% bound for 2 failures: 629.6 FIT
95% bound for 3 failures: 775.4 FIT
bound if stopped at second failure (4 dof): 474.4 FIT
upper end of two-sided 95% interval: 722.5 FIT
lowest coverage on the grid of true rates: 0.9500
coverage at 300 FIT, 2k+2 dof: 0.9502
coverage at 300 FIT, 2k dof: 0.8009
devices on test: 128
stress temperature: 125 C; use temperature: 55 C
activation energy: 0.70 eV
acceleration factor: 77.65
stress device-hours: 1.2879e+05 h
nominal stress duration per device: 1006.2 h
equivalent use time per device: 78125 h = 8.92 years
simulated tests per check: 160000
simulated P(at most 2 failures) at the bound: 0.0500
simulated coverage, stop at second failure: 0.9494
standard sampling error: 0.0005
fixed duration: bound on failed fraction: 0.04837
fixed duration: bound on cumulative hazard: 0.04958
fixed duration: bound on hazard: 634.6 FIT
simulated P(at most 2 failures), Weibull 0.5: 0.0500
Weibull 0.5, first-year average bound: 1895 FIT
Weibull 2, hazard bound at 10 years: 1423 FIT
bound if activation energy is 0.6 eV: 1172 FIT
bound if activation energy is 0.8 eV: 338 FIT
bound if use temperature is 65 C: 1309 FIT
oxide thickness: 5.0 nm; supply: 2.5 V
oxide field (supply/thickness): 5.00 MV/cm
assumed field acceleration slope: 3.5 cm/MV
field rise for 5% higher supply: 0.250 MV/cm
bound if use supply is 5% higher: 1510 FIT
```
